\section{Gate capacitance of a quantum wire}

The problems below find how much charge per length a gate induces in a wire with one-dimensional subbands. SI units are used, $e>0$ is the elementary charge, and every capacitance is per length of wire. The wire has radius $R$, and the smallest distance from its surface to the gate is $t$. The insulator has permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. The temperature is zero, and the wire is long enough that end effects are left out.

\subsection*{Problem 1: the wrap gate}

A coaxial metal gate surrounds the wire, and the insulator fills the space $R<r<R+t$. The wire carries a charge $q$ per length, distributed with axial symmetry. Find the capacitance $C_{\rm ox}$ between the wire surface and the gate.

\paragraph{Solution.} Gauss's law on a coaxial cylinder of radius $r$ in the insulator gives the radial field
\begin{equation}
E_r(r)=\frac{q}{2\pi\varepsilon r}.
\end{equation}
This holds for any axially symmetric distribution of the charge inside the wire. The potential of the wire surface relative to the gate is
\begin{equation}
\int_R^{R+t}E_r\,dr=\frac{q}{2\pi\varepsilon}\ln\frac{R+t}{R},
\end{equation}
and dividing $q$ by it gives
\begin{equation}
C_{\rm ox}=\frac{2\pi\varepsilon}{\ln(1+t/R)}\qquad\text{(wrap gate)}.
\label{eq:wrap}
\end{equation}

\subsection*{Problem 2: the plane gate}

The wrap gate is replaced by a metal plane parallel to the wire. The insulator fills the whole half-space outside the wire, and the wire surface is taken as an equipotential. Find $C_{\rm ox}$.

\paragraph{Solution.} Let the gate be the plane $x=0$ and let the wire axis lie at $x=D=R+t$. Place a line charge $q$ at $x=b$ and its image $-q$ at $x=-b$, with
\begin{equation}
b=\sqrt{D^2-R^2}.
\end{equation}
With $r_1$ and $r_2$ the distances from the line and from its image, the potential is
\begin{equation}
\phi=\frac{q}{2\pi\varepsilon}\ln\frac{r_2}{r_1},
\end{equation}
which vanishes on the plane. A point of the wire surface has coordinates $(D+R\cos\theta,\,R\sin\theta)$. Since $R^2=(D-b)(D+b)$,
\begin{equation}
r_2^2=2(D+b)(D+R\cos\theta),\qquad
r_1^2=2(D-b)(D+R\cos\theta).
\end{equation}
The ratio is independent of $\theta$:
\begin{equation}
\frac{r_2}{r_1}=\sqrt{\frac{D+b}{D-b}}=\frac{D+b}{R}.
\end{equation}
The wire surface is therefore an equipotential, as required. The line at $x=b$ lies inside the wire, because $D-b=R^2/(D+b)<R$, so the wire carries the charge $q$ per length. With $\operatorname{arccosh}z=\ln(z+\sqrt{z^2-1})$ and $z=D/R$,
\begin{equation}
C_{\rm ox}=\frac{2\pi\varepsilon}{\operatorname{arccosh}(1+t/R)}\qquad\text{(plane gate)}.
\label{eq:plane}
\end{equation}
For $z>1$ the inverse hyperbolic cosine exceeds $\ln z$. At equal $R$, $t$ and $\varepsilon$ the plane gate thus has the smaller capacitance.

\subsection*{Problem 3: the quantum capacitance}

Subband $n$ has an energy $E_n(k)=E_n(-k)$ that rises with $|k|$, and each of its states holds two spins. Subbands that coincide in energy are counted separately. Find the density of states per length $g(E_F)$ and the quantum capacitance $C_Q=e^2g(E_F)$.

\paragraph{Solution.} Periodic boundary conditions on a length $L$ space the wave numbers by $2\pi/L$. An occupied subband is filled from $-k_n$ to $k_n$, so its electron number per length is
\begin{equation}
\lambda_n=2\int_{-k_n}^{k_n}\frac{dk}{2\pi}=\frac{2k_n}{\pi}.
\label{eq:density}
\end{equation}
The Fermi velocity is $v_n=\hbar^{-1}\,dE_n/dk$ at $k=k_n$. Hence $dk_n/dE_F=1/(\hbar v_n)$, and with $\hbar=h/2\pi$
\begin{equation}
g(E_F)=\sum_n\frac{d\lambda_n}{dE_F}=\sum_n\frac{4}{hv_n},
\qquad
C_Q=\sum_n\frac{4e^2}{hv_n}.
\label{eq:cq}
\end{equation}
The sums run over the occupied subbands. The factor 4 is the product of two spins and two directions of motion.

\subsection*{Problem 4: the series law}

The wire is undoped, free of fixed charge, and in equilibrium with a grounded contact. All subband edges shift by $-e\,d\varphi$ when the potential of the wire surface changes by $d\varphi$. Show that $C_{\rm ox}$ and $C_Q$ act in series.

\paragraph{Solution.} Let $K$ be the height of the Fermi level above the lowest subband edge, and let $V_T$ be the gate voltage at which $K=0$. The contact fixes the Fermi level, so raising $K$ from zero requires the surface potential to rise by $K/e$. The gate carries the charge $Q=e\lambda$ per length, where $\lambda=\sum_n\lambda_n$, and this charge adds a drop $Q/C_{\rm ox}$ across the insulator. Therefore
\begin{equation}
V_G-V_T=\frac{K}{e}+\frac{e\lambda(K)}{C_{\rm ox}}.
\label{eq:vg}
\end{equation}
The subband spacings are fixed, so $d\lambda/dK=g$ and $dQ=eg\,dK$. Differentiating \eqref{eq:vg} with respect to $Q$ gives
\begin{equation}
\frac1C=\frac{dV_G}{dQ}=\frac{1}{C_{\rm ox}}+\frac{1}{e^2g}
=\frac1{C_{\rm ox}}+\frac1{C_Q}.
\label{eq:series}
\end{equation}
When a parabolic subband has just begun to fill, its $v_n$ tends to zero and $C_Q$ diverges. At that point $C$ tends to $C_{\rm ox}$.

\subsection*{Problem 5: subbands of a round wire}

Electrons of isotropic mass $m^*$ in a single valley move in a wire with a flat potential inside and an infinite wall at $r=R$. Find the subband edges and the Fermi velocities.

\paragraph{Solution.} The wave functions are $J_l(\kappa r)\,e^{il\theta}e^{ikz}$ with integer $l$. The wall requires $\kappa R=j_{|l|,s}$, the $s$-th positive zero of $J_{|l|}$. The energies are
\begin{equation}
E=\frac{\hbar^2j_{|l|,s}^2}{2m^*R^2}+\frac{\hbar^2k^2}{2m^*}.
\end{equation}
The lowest edge belongs to $j_{0,1}$. The height of another edge above it is
\begin{equation}
\Delta_{|l|,s}=\frac{\hbar^2\left(j_{|l|,s}^2-j_{0,1}^2\right)}{2m^*R^2},
\label{eq:edges}
\end{equation}
and an occupied subband has
\begin{equation}
v_n=\sqrt{\frac{2(K-\Delta_n)}{m^*}},\qquad
\lambda_n=\frac{4m^*v_n}{h}.
\label{eq:vn}
\end{equation}
The second relation follows from \eqref{eq:density} with $\hbar k_n=m^*v_n$. Subbands with $l$ and $-l$ coincide, so each edge with $l\neq0$ contributes twice to the sum in \eqref{eq:cq}.

\subsection*{Problem 6: a silicon gate-all-around wire}

A silicon wire with $R=4$ nm has a wrap gate on an insulator of thickness $t=2$ nm. Model it by the subbands of Problem 5 with an assumed mass $m^*=0.2\,m_e$, and give the insulator an assumed relative permittivity $\varepsilon_r=4$. Find $C$ for $K=50$ meV and $K=150$ meV.

\paragraph{Solution.} Equation \eqref{eq:wrap} gives $C_{\rm ox}=549$ pF/m. The zeros $j_{0,1}=2.405$, $j_{1,1}=3.832$ and $j_{2,1}=5.136$ belong to the three lowest edges. By \eqref{eq:edges} the second and third edges lie
\begin{equation}
\Delta_{1,1}=106\ \text{meV},\qquad \Delta_{2,1}=245\ \text{meV}
\end{equation}
above the first. At the lower Fermi level one subband is occupied. At the higher one the pair $l=\pm1$ is occupied too, which makes three subbands. Both members of the pair are filled equally, so the charge density has the axial symmetry assumed in Problem 1.

For one subband, \eqref{eq:vn} gives $v_0=297$ km/s. For three subbands it gives $v_0=514$ km/s and $v_{\pm1}=278$ km/s, so that
\begin{equation}
C_Q=\frac{4e^2}{h}\left(\frac1{v_0}+\frac2{v_{\pm1}}\right).
\end{equation}
Equations \eqref{eq:vg} and \eqref{eq:series} complete the table.

\begin{center}
\begin{tabular}{ccccc}
\hline
$K$ (meV) & $V_G-V_T$ (V) & $C_Q$ (pF/m) & $C$ (pF/m) & $C/C_{\rm ox}$\\
\hline
50 & 0.145 & 523 & 268 & 0.488\\
150 & 0.494 & 1420 & 395 & 0.721\\
\hline
\end{tabular}
\end{center}

The two additional subbands raise $C_Q$ and bring $C$ closer to $C_{\rm ox}$. While one subband is occupied, $C$ falls as $K$ grows, because $v_0$ grows. It reaches $C_{\rm ox}/2$ when $C_Q=C_{\rm ox}$, that is, at
\begin{equation}
K_{1/2}=\frac{m^*}{2}\left(\frac{4e^2}{hC_{\rm ox}}\right)^2
=\frac{8m^*e^4}{h^2C_{\rm ox}^2}=45.3\ \text{meV}.
\end{equation}
This lies below $\Delta_{1,1}$, consistent with a single occupied subband.

If the wire is instead embedded in the same insulator at the distance $t$ from a plane gate, \eqref{eq:plane} gives $C_{\rm ox}=231$ pF/m. With the premises of Problems 2 and 4 and the same subbands, the total at $K=50$ meV becomes $C=160$ pF/m. The wrap gate therefore induces more charge per change of gate voltage at this Fermi level. These values are those of the model with the assumed mass and permittivity.